# Fourfold donor binding in the strict two-dimensional limit

Suppose that the bulk binding energy of a donor is used for the same donor at the centre of a thin oxide well. The level is then placed too shallow, and the density of free electrons at room temperature comes out too high. If the bulk value is multiplied by four because the well is "two-dimensional", the error can go the other way. In the 3 nm well treated below, the factor four leaves about 6% of the donors ionized at 300 K, while the binding calculated for the actual width leaves about 51%. One needs to know where the four comes from and how fast it is lost.

## Setting and theorem

An electron of charge $-e$ and isotropic parabolic mass $m$ is attracted by a fixed charge $+e$ in a uniform medium of relative permittivity $\varepsilon$. In $D=3$ dimensions it moves through the bulk. In $D=2$ it moves in a plane of zero thickness that contains the donor. In both cases

$$H=-\frac{\hbar^2}{2m}\nabla^2-\frac{e^2}{4\pi\varepsilon\varepsilon_0\rho},$$

where $\rho$ is the distance from the donor. Only the motion is two-dimensional. The electric field still spreads through space, so the potential is $1/\rho$. The potential of two-dimensional electrostatics, $\ln\rho$, rises without limit and has no ionization threshold from which a binding energy could be counted.

Define

$$a^*=\frac{4\pi\varepsilon\varepsilon_0\hbar^2}{me^2},\qquad \mathrm{Ry}^*=\frac{\hbar^2}{2ma^{*2}} .$$

The first definition gives $e^2/(4\pi\varepsilon\varepsilon_0a^*)=\hbar^2/(ma^{*2})=2\,\mathrm{Ry}^*$. With lengths in $a^*$ and energies in $\mathrm{Ry}^*$, therefore,

$$H=-\nabla^2-\frac{2}{\rho}. \tag{1}$$

The binding energy $B$ is counted from the lowest energy of the electron without the donor. In the bulk this is the band edge, in a well the bottom of the lowest subband.

**Theorem.** The ground-state energy of (1) is

$$E_0=-\frac{4}{(D-1)^2},\qquad D=2,3 .$$

The binding is thus $\mathrm{Ry}^*$ in the bulk and $4\,\mathrm{Ry}^*$ in the plane, for equal $m$ and $\varepsilon$.

If the two systems differ in mass or permittivity, the scaling $\mathrm{Ry}^*\propto m/\varepsilon^2$ changes the ratio to $4(m_2/m_3)(\varepsilon_3/\varepsilon_2)^2$, where the subscripts give the dimension.

## Proof

**Lemma 1 (angular motion).** The lowest energy is found among functions of $\rho$ alone.

Expand a normalized $\psi$ in orthonormal angular functions with radial factors $f_l(\rho)$. The energy is a sum of separate terms,

$$\langle H\rangle=\sum_l\int_0^\infty\left(|f_l'|^2+\frac{c_l}{\rho^2}|f_l|^2-\frac2\rho|f_l|^2\right)\rho^{D-1}d\rho .$$

Here $c_l=l^2$ in the plane and $c_l=l(l+1)$ in the bulk. Since $c_l\ge0$, the angular term never lowers the energy, and it is positive for every nonzero component with $l\neq0$.

**Lemma 2 (completed square).** Let $f$ be real with $\int f^2\rho^{D-1}d\rho=1$, and let $\kappa=2/(D-1)$. Then

$$\int_0^\infty(f'+\kappa f)^2\rho^{D-1}d\rho=\langle H\rangle+\kappa^2 .$$

Expanding the square gives $f'^2+2\kappa ff'+\kappa^2f^2$. The last term integrates to $\kappa^2$. In the middle term $2ff'=(f^2)'$, and integration by parts gives

$$\kappa\int_0^\infty(f^2)'\rho^{D-1}d\rho=\kappa\left[f^2\rho^{D-1}\right]_0^\infty-\kappa(D-1)\int_0^\infty f^2\rho^{D-2}d\rho .$$

For smooth functions that vanish at large distance the bracket is zero, because $f$ is finite at the origin and $D\ge2$. Other states of finite energy are limits of such functions. With $\kappa(D-1)=2$, the remaining integral is $-2\langle1/\rho\rangle$, the potential energy. Together with $\int f'^2\rho^{D-1}d\rho$ it makes up $\langle H\rangle$.

**End of the proof.** The square is not negative, so $\langle H\rangle\ge-\kappa^2$. The real and imaginary parts of a complex $f$ obey the bound separately. Equality requires $f'=-\kappa f$, hence $f\propto e^{-\kappa\rho}$. This function is normalizable and solves the eigenvalue equation:

$$-\left(f''+\frac{D-1}{\rho}f'\right)-\frac2\rho f=\left(-\kappa^2+\frac{(D-1)\kappa-2}{\rho}\right)f=-\kappa^2f .$$

Hence $E_0=-\kappa^2$, which is $-1$ for $D=3$ and $-4$ for $D=2$. $\square$

## Why the factor is four

Take $e^{-\beta\rho}$ with a free decay rate $\beta$. Its slope is $-\beta$ times itself, so $\langle-\nabla^2\rangle=\beta^2$ in either dimension. The dimension enters through the volume element:

$$\left\langle\frac1\rho\right\rangle=\frac{\int_0^\infty\rho^{D-2}e^{-2\beta\rho}d\rho}{\int_0^\infty\rho^{D-1}e^{-2\beta\rho}d\rho}
=\frac{(D-2)!}{(2\beta)^{D-1}}\,\frac{(2\beta)^D}{(D-1)!}=\frac{2\beta}{D-1}.$$

The energies are

$$E_{3}(\beta)=\beta^2-2\beta,\qquad E_{2}(\beta)=\beta^2-4\beta .$$

At equal decay rate the attraction is twice as strong in the plane, because the weight $\rho$ favours small distances more than the weight $\rho^2$ does. The minimum moves from $\beta=1$ to $\beta=2$. The kinetic energy rises from 1 to 4 and the potential energy goes from $-2$ to $-8$, so the total goes from $-1$ to $-4$. The same integrals give $\langle\rho\rangle=D/(2\beta)$. The mean radius shrinks from $\tfrac32a^*$ to $\tfrac12a^*$.

## The excited levels

The factor four belongs to the ground state. For the other planar levels put $E=-\kappa^2$, where $\kappa$ is now unknown, and $\mu=|l|$. The radial equation is

$$R''+\frac1\rho R'-\frac{\mu^2}{\rho^2}R+\frac2\rho R-\kappa^2R=0 .$$

Write $R=gw$ with $g=\rho^\mu e^{-\kappa\rho}$. Then $g'/g=\mu/\rho-\kappa$ and $g''/g=(\mu/\rho-\kappa)^2-\mu/\rho^2$. The factor multiplying $w$ is

$$\left(\frac\mu\rho-\kappa\right)^2-\frac{\mu}{\rho^2}+\frac{\mu}{\rho^2}-\frac\kappa\rho-\frac{\mu^2}{\rho^2}+\frac2\rho-\kappa^2=\frac{2-\kappa(2\mu+1)}{\rho},$$

and the factor multiplying $w'$ is $2(\mu/\rho-\kappa)+1/\rho$. Multiplication by $\rho$ gives

$$\rho w''+(2\mu+1-2\kappa\rho)w'+[2-\kappa(2\mu+1)]w=0 .$$

Insert $w=\sum_jc_j\rho^j$ and collect the power $\rho^j$:

$$(j+1)(j+1+2\mu)\,c_{j+1}=[\kappa(2j+2\mu+1)-2]\,c_j .$$

If the series does not end, $c_{j+1}/c_j\to2\kappa/j$. Then $w$ grows like $e^{2\kappa\rho}$, up to a power of $\rho$, and $R$ cannot be normalized. The second solution at the origin, which behaves as $\rho^{-\mu}$ or $\ln\rho$, has infinite kinetic energy. The series must therefore end at some $j$, which requires

$$\kappa=\frac{1}{j+\mu+\frac12},\qquad E_n=-\frac{1}{(n-\frac12)^2},\qquad n=j+\mu+1 .$$

For given $n$, the angular number $l$ runs from $-(n-1)$ to $n-1$, so there are $2n-1$ states before spin. The second level is $-4/9$, against $-1/4$ in the bulk. The ratio there is $16/9$, and it tends to one for large $n$.

## Wells of finite width

Let a potential $W(z)$ confine the electron in a well of width $L$, with the same mass and permittivity everywhere and the donor at the centre, $z=0$. Let $\chi(z)$ be the normalized lowest subband function, with $-\chi''+W\chi=E_z\chi$. Now $\rho$ is the distance in the plane and $r=\sqrt{\rho^2+z^2}$. The binding is $B=E_z-E$.

**Proposition.** For every such well,

$$4-32\langle|z|\rangle\le B<4,\qquad \langle|z|\rangle=\int\chi^2|z|\,dz .$$

*Upper bound.* Since $1/r\le1/\rho$, the energy of any state is at least that of $-\partial_z^2+W$ plus that of $-\nabla_\parallel^2-2/\rho$, where $\nabla_\parallel$ acts in the plane. These are at least $E_z$ and $-4$. Equality would need a state located entirely at $z=0$, so $B<4$.

*Lower bound.* Use the trial function $\chi g$ with real $g$. Its kinetic energy density is

$$|\nabla(\chi g)|^2=\chi^2|\nabla g|^2+\chi\chi'\,\partial_z(g^2)+\chi'^2g^2 .$$

Integrating the middle term by parts gives $-(\chi'^2+\chi\chi'')g^2$. The boundary terms vanish because $\chi$ vanishes at hard walls or at infinity. What remains is $\chi^2|\nabla g|^2-\chi\chi''g^2$, and the subband equation turns $-\chi''+W\chi$ into $E_z\chi$. Hence

$$\langle H\rangle-E_z=\frac{\int\chi^2\left(|\nabla g|^2-2g^2/r\right)d^3r}{\int\chi^2g^2\,d^3r}.$$

Choose $g=e^{-\alpha r}$, for which $|\nabla g|^2=\alpha^2g^2$. At fixed $z$ we have $\rho\,d\rho=r\,dr$, with $r$ running from $|z|$ to infinity:

$$\int\frac{e^{-2\alpha r}}{r}\,r\,dr=\frac{e^{-2\alpha|z|}}{2\alpha},\qquad
\int e^{-2\alpha r}\,r\,dr=\frac{(1+2\alpha|z|)\,e^{-2\alpha|z|}}{4\alpha^2}.$$

With $S_0=\int\chi^2e^{-2\alpha|z|}dz$ and $S_1=\int\chi^2|z|e^{-2\alpha|z|}dz$, the variational principle gives

$$B\ge\frac{4\alpha S_0}{S_0+2\alpha S_1}-\alpha^2 . \tag{2}$$

The ratio $S_1/S_0$ is an average of $|z|$ with extra weight at small $|z|$, so it does not exceed $\langle|z|\rangle$. Setting $\alpha=2$ and using $1/(1+x)\ge1-x$ gives

$$B\ge\frac{8}{1+4\langle|z|\rangle}-4\ge4-32\langle|z|\rangle .\qquad\square$$

**The thin limit.** As $\langle|z|\rangle\to0$ the two bounds meet, and $B\to4$. The loss is linear in the thickness. To first order, with the planar density $(8/\pi)e^{-4\rho}$ replaced by its value at the origin, a distance $|z|$ costs

$$\frac8\pi\cdot2\cdot2\pi\int_0^\infty\left(1-\frac{\rho}{\sqrt{\rho^2+z^2}}\right)d\rho=32|z| .$$

The integral equals $|z|$, because $\rho-\sqrt{\rho^2+z^2}$ rises from $-|z|$ to zero. For hard walls $\chi^2=(2/L)\cos^2(\pi z/L)$, and

$$\langle|z|\rangle=\frac2L\int_0^{L/2}z\left(1+\cos\frac{2\pi z}{L}\right)dz=\frac2L\left(\frac{L^2}{8}-\frac{L^2}{2\pi^2}\right)=L\left(\frac14-\frac1{\pi^2}\right).$$

The leading loss is thus about $4.8\,L/a^*$ in units of $\mathrm{Ry}^*$. The coefficient is large because the planar state has its highest density at the donor, where a small distance out of the plane removes the strongest attraction.

**The wide limit.** When $\chi^2$ is nearly a constant $c$ over the orbit, $S_0=c/\alpha$ and $S_1=c/(2\alpha^2)$. The right side of (2) becomes $2\alpha-\alpha^2$, with maximum 1. For hard walls the total energy cannot lie below the bulk value $-1$, so $B\le1+E_z=1+\pi^2a^{*2}/L^2$. Both bounds tend to the bulk binding.

## A zinc oxide well

Take a 3.0 nm ZnO well between (Mg,Zn)O barriers, with the rough typical values $m=0.28$ electron masses, $\varepsilon=8.5$ and a barrier of 300 meV. The effective radius is $8.5/0.28=30.4$ Bohr radii, or $a^*=1.606$ nm, and $\mathrm{Ry}^*=52.7$ meV. The strict plane would give $4\times52.7=211$ meV, with a mean radius of $1.606/2=0.80$ nm.

The actual width is $3.0/1.606=1.87\,a^*$, far from thin. I solved the problem in $\rho$ and $z$ by finite differences, taking the lowest eigenvalue of the resulting matrix. Hard walls give $1.91\,\mathrm{Ry}^*=101$ meV. The 300 meV barriers, with 7.8% of the subband probability outside the well, give $1.63\,\mathrm{Ry}^*=86$ meV. The lower bound (2), maximized over $\alpha$, gives 96 and 82 meV for these two cases.

For hard walls the same bound gives 137 meV at 1 nm, 110 meV at 2 nm, 79 meV at 5 nm and 63 meV at 10 nm. It reaches 90% of the planar value at a width of 0.16 nm, and the full solution does so at about 0.18 nm. That is about half of a lattice spacing of roughly 0.32 nm, where a continuum description of the well has no meaning. Finite barriers stop the rise much earlier, because in a thin well the subband function spreads into the barriers and $\langle|z|\rangle$ grows again. With 300 meV barriers the binding peaks near 95 meV at widths of 1 to 1.5 nm and falls back toward $\mathrm{Ry}^*$ in thinner wells. With these parameters the factor four is a limit that no ZnO well can approach.

**Thermal ionization.** Let the sheet density of donors be $N_D=10^{11}\ \mathrm{cm^{-2}}$, and measure the chemical potential $\mu_c$ from the subband bottom. The constant density of states $m/(\pi\hbar^2)$, spin included, gives

$$n=N_c\ln\left(1+e^{\mu_c/kT}\right),\qquad N_c=\frac{mkT}{\pi\hbar^2}=3.0\times10^{12}\ \mathrm{cm^{-2}}$$

at 300 K. A donor is either empty, with weight 1, or holds one electron of either spin, with weight $2e^{(\mu_c+B)/kT}$. Double occupation and excited levels are left out. In the 3 nm well the next levels are bound by about 21 and 17 meV, and counting them lowers the ionized fraction found below from 51% to about 48%. Higher levels lower it somewhat further. Neutrality requires $n=N_D/(1+2e^{(\mu_c+B)/kT})$. For $n\ll N_c$ we have $e^{\mu_c/kT}=n/N_c$, and the ionized fraction $x=n/N_D$ obeys

$$\frac{x^2}{1-x}=\frac{N_c}{2N_D}\,e^{-B/kT}.$$

With $kT=25.9$ meV and $B=86$ meV the right side is about 0.54, and $x$ is 51%. With $B=211$ meV it is about 0.004, and $x$ is 6%.

**What real wells change.** The parameters are ordinary for ZnO, but several assumptions fail in a real well.

- *Donor position.* With the 300 meV barriers, moving the donor from the centre to the interface lowers the bound (2), with $|z|$ measured from the donor, from 82 to 53 meV. The full solution falls likewise, from 86 to 56 meV. Donors spread across the well therefore have a range of binding energies.
- *Polar field.* An assumed field of 0.5 MV/cm inside the well shifts the electron by 0.38 nm and lowers the bound for a central donor from 82 to 80 meV, with no field taken in the barriers. Polar wells with barriers of this height can carry fields nearer 0.9 MV/cm. The full solution then gives 79 meV at the centre, and 74 and 41 meV at the two interfaces.
- *Permittivity of the barriers.* In a layer of vanishing thickness the field runs through the barriers, whose permittivity then sets the binding. If it is 5% lower than that of the well, the planar value rises from 211 to $211/0.95^2=234$ meV.
- *Lattice polarization.* This omission may change the binding strongly. The static permittivity assumes that the ions follow the electron, yet the planar binding is about three times a typical optical phonon energy of 72 meV, and even 86 meV exceeds it. The fixed donor charge is always screened by the static permittivity, so replacing $\varepsilon$ by the high-frequency value $\varepsilon_\infty\approx3.7$ is not a limit that a crystal reaches. The opposite extreme is that the ions follow only the mean electron cloud. For $e^{-\beta\rho}$ in the plane the mean inverse distance between two points of the cloud is $3\pi\beta/8$, and the energy becomes $\beta^2-4\beta-(\varepsilon/\varepsilon_\infty-1)\,3\pi\beta/8$. Its minimum is $-7.6\,\mathrm{Ry}^*$, or 0.40 eV below the bare band edge. The lattice also lowers the free planar electron, by about $(\pi/2)\alpha_F\hbar\omega=0.13$ eV for a Fröhlich coupling constant $\alpha_F=1.1$, so the planar binding would be near 0.3 eV instead of 0.21 eV, with the mass kept at 0.28. If that mass already includes the drag of the lattice, it would have to be reduced too, and the value would be lower. This is a rough estimate, but it shows how much rests on the treatment of the screening.
- *Band structure.* The mean planar kinetic energy, $4\,\mathrm{Ry}^*$, is 6% of a gap of roughly 3.3 eV, but this does not show that deviations from a parabolic band are small. Their first correction contains the mean square of the kinetic energy. By the eigenvalue equation this is $\langle(2/\rho-4)^2\rangle$ in the strict plane, which diverges logarithmically at small $\rho$. The divergence means that the expansion fails at kinetic energies near the gap, which the planar state reaches close to the donor. It belongs to zero thickness: in a well of finite width the average of $1/r^2$ is finite, and in the bulk the mean square is $\langle(2/r-1)^2\rangle=5$. The planar mean radius is 2.5 lattice spacings, which strains the effective-mass picture near the donor.

The ratio of four is a theorem about the Hamiltonian (1). The figure of 86 meV is a result for a central donor with static screening, and the uncertainty in the screening is larger than its last digit suggests.
